**Vapour pressure of a solid source at 430 K and 440 K**

The program examines p2/p1 = exp[(L/R)(1/T1 − 1/T2)], where p1 and p2 are the equilibrium vapour pressures at absolute temperatures T1 and T2, L is the molar sublimation enthalpy and R is the gas constant. For L = 100 kJ/mol, the ratio is 1.888, and the program asserts that it rounds to 1.9. It compares the formula with direct numerical integration and with pressures found by equating the chemical potentials of a model molecular solid and its vapour. The same model tests the Clapeyron slope, the heat-capacity estimate and the small correction for solid volume and vapour non-ideality. A separate integration tests the formula for an enthalpy that varies linearly with temperature. For an assumed gas flow and thermal conductance, the program also solves for cooling of the solid by sublimation and compares the result with a linear estimate. In that example the pressure ratio falls to 1.838, a reduction of 2.7%.

## Check in Python

```python
# Result under test: for a solid in equilibrium with its vapour,
#   p2/p1 = exp[(L/R)(1/T1 - 1/T2)], about 1.9 for L = 100 kJ/mol,
#   T1 = 430 K and T2 = 440 K.
# L: molar sublimation enthalpy; R: gas constant; T: absolute temperature;
# p: equilibrium vapour pressure. SI units inside, Torr for printed pressures.
# The tests use a molecular model: ideal rotating tetrahedral molecules in the
# gas, six external oscillators per molecule in the solid. Internal vibrations
# are taken as equal in both phases and cancel.
import numpy as np
from scipy.constants import R, h, k, N_A, torr, atomic_mass, zero_Celsius
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

L = 100e3
T1, T2 = 430.0, 440.0


def pressure_ratio(enthalpy, t_low, t_high):
    return np.exp(enthalpy / R * (1 / t_low - 1 / t_high))


ratio = pressure_ratio(L, T1, T2)
exponent = np.log(ratio)
assert round(ratio, 1) == 1.9

# Direct numerical integration of dp/dT = L p/(R T^2), starting from p = 1.
path = solve_ivp(lambda t, p: L * p / (R * t**2), (T1, T2), [1.0],
                 rtol=1e-10, atol=1e-12)
assert path.success
assert np.isclose(path.y[0, -1], ratio, rtol=1e-8)

# Molecular model with rough parameters in the range of a metal chloride.
molecule_mass = 0.320 / N_A
chlorine_mass = 35.45 * atomic_mass
bond_length = 0.23e-9
inertia = 8 / 3 * chlorine_mass * bond_length**2
frequency = 1.8e12
binding_energy = 107e3


def mu_gas(t, p, virial=0.0):
    wavelength = h / np.sqrt(2 * np.pi * molecule_mass * k * t)
    rotation = (np.sqrt(np.pi) / 12
                * (8 * np.pi**2 * inertia * k * t / h**2)**1.5)
    return R * t * np.log(p * wavelength**3 / (k * t * rotation)) + virial * p


def mu_solid(t, p, volume=0.0):
    oscillator = np.log(2 * np.sinh(h * frequency / (2 * k * t)))
    return -binding_energy + 6 * R * t * oscillator + volume * p


def model_pressure(t, volume=0.0, virial=0.0):
    def difference(log_p):
        p = np.exp(log_p)
        return mu_gas(t, p, virial) - mu_solid(t, p, volume)
    return np.exp(brentq(difference, np.log(1e-2), np.log(500.0),
                         xtol=1e-13))


def model_enthalpy(t, p, volume=0.0, virial=0.0):
    step = 0.05

    def reduced(temp):
        return (mu_gas(temp, p, virial) - mu_solid(temp, p, volume)) / temp
    return -t**2 * (reduced(t + step) - reduced(t - step)) / (2 * step)


# Clapeyron slope: realistic volumes, then exaggerated ones that matter.
T_mid = (T1 + T2) / 2
for volume, virial in ((1e-4, -1e-3), (3.0, -3.0)):
    step = 0.05
    p_mid = model_pressure(T_mid, volume, virial)
    slope = (model_pressure(T_mid + step, volume, virial)
             - model_pressure(T_mid - step, volume, virial)) / (2 * step)
    volume_change = R * T_mid / p_mid + virial - volume
    heat = model_enthalpy(T_mid, p_mid, volume, virial)
    assert np.isclose(slope, heat / (T_mid * volume_change), rtol=1e-5)

# Finite pressure ratio from equal chemical potentials.
p_model_1, p_model_2 = model_pressure(T1), model_pressure(T2)
p_model_mid = model_pressure(T_mid)
L_model = model_enthalpy(T_mid, p_model_mid)
ratio_model = p_model_2 / p_model_1
ratio_model_formula = pressure_ratio(L_model, T1, T2)
assert np.isclose(ratio_model, ratio_model_formula, rtol=1e-3)

# Heat-capacity difference: classical count against the quantum model.
delta_c = -2 * R
delta_c_model = (model_enthalpy(T_mid + 1, p_model_mid)
                 - model_enthalpy(T_mid - 1, p_model_mid)) / 2
assert np.isclose(delta_c_model, delta_c, rtol=0.02)

# Ratio if the stated enthalpy belongs to 298.15 K.
T_ref = 298.15
log_variable = ((L - delta_c * T_ref) / R * (1 / T1 - 1 / T2)
                + delta_c / R * np.log(T2 / T1))
log_integral = quad(lambda t: (L + delta_c * (t - T_ref)) / (R * t**2),
                    T1, T2)[0]
assert np.isclose(log_variable, log_integral, rtol=1e-10)
ratio_variable = np.exp(log_variable)
L_at_mid = L + delta_c * (T_mid - T_ref)

# Finite solid volume and vapour non-ideality, rough realistic sizes.
solid_volume, virial = 1e-4, -1e-3
ratio_real = (model_pressure(T2, solid_volume, virial)
              / model_pressure(T1, solid_volume, virial))
log_shift = np.log(ratio_real / ratio_model)
log_shift_formula = ((solid_volume - virial) / R
                     * (p_model_2 / T2 - p_model_1 / T1))
assert np.isclose(log_shift, log_shift_formula, rtol=0.01)

# Worked source: rough starting pressure, assumed flow and heat conductance.
p1 = 0.4 * torr
p2 = p1 * ratio
flow = 0.2e-3
conductance = 0.5


def source_pressure(t):
    return p1 * pressure_ratio(L, T1, t)


def heat_load(t):
    return L * source_pressure(t) * flow / (R * t)


def surface_temperature(t_wall):
    return brentq(lambda t: conductance * (t_wall - t) - heat_load(t),
                  t_wall - 20, t_wall)


surface_1, surface_2 = surface_temperature(T1), surface_temperature(T2)
for wall, surface in ((T1, surface_1), (T2, surface_2)):
    load = heat_load(wall)
    load_slope = load * (L / (R * wall**2) - 1 / wall)
    linear_cooling = load / (conductance + load_slope)
    assert np.isclose(wall - surface, linear_cooling, rtol=0.02)
ratio_cooled = source_pressure(surface_2) / source_pressure(surface_1)
assert ratio_cooled < ratio

print(f"Gas constant R: {R:.4f} J/(mol K)")
print(f"Sublimation enthalpy L: {L/1e3:.0f} kJ/mol")
print(f"Source temperatures: {T1:.0f} and {T2:.0f} K")
print(f"Same in Celsius: {T1-zero_Celsius:.2f}, {T2-zero_Celsius:.2f} C")
print(f"L/R: {L/R:.1f} K")
print(f"1/T1 - 1/T2: {1/T1-1/T2:.5e} 1/K")
print(f"Exponent ln(p2/p1): {exponent:.4f} (no unit)")
print(f"Pressure ratio p2/p1: {ratio:.4f} (no unit)")
print(f"Rise of absolute temperature: {100*(T2/T1-1):.2f} %")
print(f"L/(R T) at 430 K: {L/(R*T1):.2f} (no unit)")
print(f"d ln p/dT at 430 K: {100*L/(R*T1**2):.2f} % per K")
print(f"d ln p/dT at 440 K: {100*L/(R*T2**2):.2f} % per K")
print(f"Rough pressure at 430 K: {p1/torr:.3f} Torr")
print(f"Resulting pressure at 440 K: {p2/torr:.3f} Torr")
print(f"Vapour concentration ratio: {ratio*T1/T2:.4f} (no unit)")
print(f"Ratio for L = 95 kJ/mol: {pressure_ratio(95e3,T1,T2):.3f}")
print(f"Ratio for L = 105 kJ/mol: {pressure_ratio(105e3,T1,T2):.3f}")
print(f"Model binding energy: {binding_energy/1e3:.0f} kJ/mol")
print(f"Model oscillator frequency: {frequency/1e12:.1f} THz")
print(f"Model pressure at 430 K: {p_model_1/torr:.4f} Torr")
print(f"Model pressure at 440 K: {p_model_2/torr:.4f} Torr")
print(f"Model enthalpy at 435 K: {L_model/1e3:.3f} kJ/mol")
print(f"Model ratio, equal potentials: {ratio_model:.5f}")
print(f"Model ratio, enthalpy formula: {ratio_model_formula:.5f}")
print(f"Heat-capacity change, count -2R: {delta_c:.2f} J/(mol K)")
print(f"Heat-capacity change, model: {delta_c_model:.2f} J/(mol K)")
print(f"Reference temperature for L: {T_ref:.2f} K")
print(f"L at 435 K if 100 at reference: {L_at_mid/1e3:.2f} kJ/mol")
print(f"Ratio with that variable L: {ratio_variable:.4f} (no unit)")
print(f"Rough solid molar volume: {solid_volume*1e6:.0f} cm3/mol")
print(f"Rough second virial coefficient: {virial*1e6:.0f} cm3/mol")
print(f"Volume and virial shift of ln ratio: {log_shift:.2e}")
print(f"Assumed gas flow through source: {flow*1e3:.2f} L/s")
print(f"Assumed thermal conductance: {conductance:.2f} W/K")
print(f"Heat load at 430 K surface: {heat_load(T1):.3f} W")
print(f"Heat load at 440 K surface: {heat_load(T2):.3f} W")
print(f"Surface cooling, 430 K wall: {T1-surface_1:.3f} K")
print(f"Surface cooling, 440 K wall: {T2-surface_2:.3f} K")
print(f"Pressure ratio with self-cooling: {ratio_cooled:.4f}")
print(f"Change due to self-cooling: {100*(ratio_cooled/ratio-1):.2f} %")
print("success")
```

Running it gives:

```
Gas constant R: 8.3145 J/(mol K)
Sublimation enthalpy L: 100 kJ/mol
Source temperatures: 430 and 440 K
Same in Celsius: 156.85, 166.85 C
L/R: 12027.2 K
1/T1 - 1/T2: 5.28541e-05 1/K
Exponent ln(p2/p1): 0.6357 (no unit)
Pressure ratio p2/p1: 1.8883 (no unit)
Rise of absolute temperature: 2.33 %
L/(R T) at 430 K: 27.97 (no unit)
d ln p/dT at 430 K: 6.50 % per K
d ln p/dT at 440 K: 6.21 % per K
Rough pressure at 430 K: 0.400 Torr
Resulting pressure at 440 K: 0.755 Torr
Vapour concentration ratio: 1.8454 (no unit)
Ratio for L = 95 kJ/mol: 1.829
Ratio for L = 105 kJ/mol: 1.949
Model binding energy: 107 kJ/mol
Model oscillator frequency: 1.8 THz
Model pressure at 430 K: 0.3517 Torr
Model pressure at 440 K: 0.6628 Torr
Model enthalpy at 435 K: 99.695 kJ/mol
Model ratio, equal potentials: 1.88467
Model ratio, enthalpy formula: 1.88467
Heat-capacity change, count -2R: -16.63 J/(mol K)
Heat-capacity change, model: -16.47 J/(mol K)
Reference temperature for L: 298.15 K
L at 435 K if 100 at reference: 97.72 kJ/mol
Ratio with that variable L: 1.8612 (no unit)
Rough solid molar volume: 100 cm3/mol
Rough second virial coefficient: -1000 cm3/mol
Volume and virial shift of ln ratio: 1.21e-05
Assumed gas flow through source: 0.20 L/s
Assumed thermal conductance: 0.50 W/K
Heat load at 430 K surface: 0.298 W
Heat load at 440 K surface: 0.551 W
Surface cooling, 430 K wall: 0.575 K
Surface cooling, 440 K wall: 1.035 K
Pressure ratio with self-cooling: 1.8381
Change due to self-cooling: -2.66 %
success
```
